Gallium vacancies and the cube of electron density in GaN

**The decision**

Suppose the density of triply negative gallium vacancies in GaN has been calculated at a free-electron density of 1×10¹⁷ cm⁻³, and the next growth run will have 2×10¹⁷ cm⁻³. May the old vacancy density be multiplied by 2³ = 8, or must the defect equilibrium be solved again? The answer depends on what is held fixed, which vacancies are counted, and how dilute the charges are.

The claim to be examined is that, at fixed temperature and fixed composition,

[V³⁻] = K n³,

where [V³⁻] is the density of isolated gallium vacancies carrying charge −3e, n is the free-electron density at the temperature where the vacancies equilibrate, and K does not depend on n. Densities are in cm⁻³, energies in eV, and the Fermi level E_F is measured from the conduction-band edge E_c.

"Fixed composition" is taken here to mean a fixed gallium chemical potential μ_Ga, set by a large gas or melt reservoir at fixed temperature, pressure and composition. A closed crystal of fixed stoichiometry is a different problem, treated below.

**1. A vacancy that captures no electron**

Let N_s be the density of gallium sites and v the density of vacancies. Making one neutral vacancy and delivering the gallium atom to the reservoir costs a free energy g₀. This includes lattice vibrations and μ_Ga, but not the entropy of choosing which site is empty. That entropy follows from the number of ways to place the vacancies. With Stirling's formula, the free energy per volume is

F = v g₀ + kT [v ln(v/N_s) + (N_s − v) ln((N_s − v)/N_s)].

Differentiating the bracket gives ln(v/N_s) + 1 − ln((N_s − v)/N_s) − 1, so the minimum obeys

g₀ + kT ln[v/(N_s − v)] = 0,
v/(N_s − v) = exp(−g₀/kT).

For v ≪ N_s this becomes v = N_s exp(−g₀/kT). There is no n in it: neutral vacancies do not respond to doping at fixed μ_Ga. For isolated vacancies in this ideal model, any dependence on n must come from captured electrons.

**2. The electron gas**

In the nondegenerate regime few band states are occupied, and N electrons in volume Ω have the partition function Z = (N_c Ω)^N/N!. Here N_c Ω is the sum of Boltzmann factors over band states. For a parabolic band of mass m, with two spins,

N_c = 2 ∫ d³k/(2π)³ exp(−ħ²k²/2mkT).

Each of the three Gaussian integrals gives (2πmkT/ħ²)^(1/2). Dividing by (2π)³ leaves

N_c = 2 (mkT/2πħ²)^(3/2).

Stirling's formula turns −kT ln Z into a free energy per volume

F_e = kT n [ln(n/N_c) − 1],

with energies counted from E_c. Its derivative is the electron chemical potential:

E_F − E_c = dF_e/dn = kT ln(n/N_c).

Equivalently, n = N_c exp[(E_F − E_c)/kT].

**3. Three captured electrons**

The reaction is

Ga on its site + 3 e⁻ ⇌ V³⁻ + Ga in the reservoir.

Let g_c be its free-energy cost when the three electrons are taken from the band edge:

g_c = G(crystal with V³⁻) − G(perfect crystal) + μ_Ga − 3E_c.

The sign of μ_Ga is positive because the atom is added to the reservoir. The term −3E_c removes the energy of three electrons at the band edge. For a Fermi level elsewhere, the cost is

g(E_F) = g_c − 3(E_F − E_c).

Raising the Fermi level therefore makes this vacancy cheaper. The same result follows from minimising the total free energy. If shallow donors of density N_D are all ionised and holes are negligible, neutrality requires n = N_D − 3v, so dn/dv = −3. Adding F_e to the vacancy free energy, with g_c in place of g₀, gives at the minimum

g_c + kT ln[v/(N_s − v)] − 3kT ln(n/N_c) = 0.

The factor 3 in the last term is the number of electrons lost by the band for each vacancy. Rearranging,

v/(N_s − v) = exp(−g_c/kT) (n/N_c)³.

For v ≪ N_s,

[V³⁻] = K n³,  K = N_s exp(−g_c/kT)/N_c³.

The energy cost at the band edge enters K; the cube comes from three electrons, each with activity n/N_c. Temperature must be held fixed because both the exponential and N_c depend on it.

This result was tested by a canonical sum over vacancy numbers in a box of 3×10⁻¹⁴ cm³, with separate counting of site arrangements and electrons. For 3000 and 6000 donors, and the parameters of the next section, the mean number of V³⁻ rose by a factor 8.002. Departures of order 3/N, about 0.1% for N = 3000, are expected in a finite box.

**4. Numbers for a growth temperature**

Take rough, rounded parameters for n-type GaN: T = 1300 K, kT = 0.1120 eV, electron mass 0.2 free-electron masses, N_s = 4.4×10²² cm⁻³ and g_c = 1.0 eV. The formula for N_c gives 2.025×10¹⁹ cm⁻³. Then

exp(−1.0/0.1120) ≈ 1.33×10⁻⁴,
K ≈ (4.4×10²²)(1.33×10⁻⁴)/(2.025×10¹⁹)³
 ≈ 7.04×10⁻⁴⁰ cm⁶.

At n = 1×10¹⁷ cm⁻³,

[V³⁻] = (7.04×10⁻⁴⁰)(10⁵¹) = 7.04×10¹¹ cm⁻³.

The Fermi level is 0.595 eV below the band edge, so the formation free energy is 1.0 + 3(0.595) = 2.785 eV. Doubling n raises the Fermi level by kT ln 2 and lowers the formation free energy to 2.552 eV. The vacancy density becomes 5.63×10¹² cm⁻³, eight times larger. At n = 1×10¹⁸ cm⁻³ the ideal law gives 7.04×10¹⁴ cm⁻³.

**5. What the reservoir must do**

Write μ_Ga = μ° + kT ln a, where a is the gallium activity. Since g_c contains +μ_Ga, K is proportional to 1/a. Halving a doubles [V³⁻] at fixed n and T; the box sum with a finite gallium reservoir gave a ratio of 2.000. A comparison between two doping levels must therefore keep a fixed if the factor n³ is to stand alone.

Now close the system. Let each released gallium atom remain as a neutral atom in a reservoir that was initially empty. With ideal reservoir atoms, a is proportional to their density [Ga], so

[V³⁻][Ga] = C n³,

where C is constant. Each vacancy releases one atom, hence [Ga] is proportional to [V³⁻], and

[V³⁻] ∝ n^(3/2).

The canonical sum for an initially empty reservoir gave an exponent of 1.506 between 3000 and 6000 donors, evaluated with the mean number of electrons left in the band. The exponent 3/2 applies to large numbers of released atoms.

A closed crystal can behave differently again. If the displaced atoms become Ga³⁺ interstitials, their density I varies as a n⁻³, while that of the vacancies varies as a⁻¹ n³. The product I[V³⁻] is independent of both a and n. Requiring I = [V³⁻] then makes the vacancy density independent of n. Holding stoichiometry fixed is thus no substitute for holding μ_Ga fixed.

**6. Other charge states**

A vacancy with two captured electrons follows the same argument with two in place of three, so [V²⁻] ∝ n². Its ratio to V³⁻ is set by the level e₂₃, the Fermi energy at which the two states have equal formation free energies before spin is counted. With E_c = 0 and g₂ the band-edge cost of V²⁻,

g_c − 3e₂₃ = g₂ − 2e₂₃, so g₂ = g_c − e₂₃.

Counting spin only, V²⁻ has one unpaired electron and weight 2; V³⁻ is taken to have weight 1. Dividing their densities gives

[V²⁻]/[V³⁻] = 2 exp(e₂₃/kT) N_c/n
 = 2 exp[(e₂₃ − E_F)/kT].

For the total vacancy density, each species with j captured electrons varies as nʲ. Differentiating the sum gives

d ln[V_total]/d ln n = Σ j[Vʲ⁻]/Σ[Vʲ⁻].

The slope is the mean number of captured electrons.

Assume e₂₃ lies 1.0 eV below the conduction edge and the next level, between V⁻ and V²⁻, 1.5 eV below it, and give V⁻ the spin weight 4. At n = 1×10¹⁷ cm⁻³, [V²⁻]/[V³⁻] is 0.054 and the total has slope 2.95. At 1×10¹⁶ cm⁻³ the ratio is 0.54 and the slope 2.65. The isolated V³⁻ still follow n³ in this ideal model, but the total does not. At 1×10¹⁸ cm⁻³ the slope has risen to 2.995. These slopes depend on the assumed levels and weights. If the hole of V²⁻ can sit on any of four nitrogen neighbours, its weight is 8, and at 1×10¹⁷ cm⁻³ the ratio is 0.22 and the slope 2.82. With spin weights alone but both levels 0.3 eV closer to the band edge, the slope there is about 2.6. Towards high n the total approaches the cube law; towards low n it leaves it.

**7. Doping is not the same variable as electron density**

Each V³⁻ removes three electrons from the band. Keeping this charge state alone and neglecting holes,

n + 3K n³ = N_D.

Differentiate:

(1 + 9K n²) dn = dN_D.

Multiplying by N_D/n to form logarithmic derivatives,

d ln n/d ln N_D = N_D/(n + 9K n³).

Let c = 3K n³/N_D be the fraction of donor electrons captured. Then n = (1 − c)N_D and 9K n³ = 3cN_D, so the denominator is N_D(1 − c + 3c), and

d ln n/d ln N_D = 1/(1 + 2c).

Because [V³⁻] varies as n³,

d ln[V³⁻]/d ln N_D = 3/(1 + 2c).

For weak compensation, c → 0, the slope is 3. For strong compensation, c → 1, it is 1 and [V³⁻] → N_D/3. The law in n has not changed; n has stopped following N_D.

The formula was tested by counting at N_D = 1×10¹⁹ cm⁻³ with artificially low formation energies. With g_c = 0.6 eV, c was 0.575 and the slope 1.395; with g_c = 0, they were 0.917 and 1.059. These values satisfy 3/(1 + 2c).

Half the donor electrons are captured when 3K n² = 1, or

n* = (3K)^(−1/2).

For g_c = 1.0 eV this is 2.18×10¹⁹ cm⁻³, or 1.07 N_c. That lies outside the nondegenerate regime, so this n* is not a prediction of where compensation sets in. It is also sensitive to g_c: n* varies as exp(g_c/2kT), and g_c = 0.6 eV gives 0.18 N_c. The corrections of sections 8 and 9 lower it further. At N_D = 1×10¹⁸ cm⁻³ and g_c = 1.0 eV the fraction captured by isolated V³⁻ is 0.21%, so with fully ionised donors this species alone leaves n close to N_D. Vacancy–donor complexes (section 10) can capture far more.

**8. Where electrons cease to be dilute**

Fermi statistics change the relation between n and E_F. Set η = (E_F − E_c)/kT and u = n/N_c. Expanding the Fermi occupation in powers of exp(η) and integrating over a parabolic band gives, to second order,

u = exp(η) − exp(2η)/√8.

Replacing exp(η) by u in the small second term gives exp(η) ≈ u + u²/√8. The vacancy density contains exp(3η), so relative to K n³ it is multiplied by

exp(3η)/u³ ≈ 1 + 3u/√8.

Numerical Fermi integrals give 1.005 at n = 1×10¹⁷ cm⁻³ and 1.054 at 1×10¹⁸ cm⁻³. For an ideal Fermi gas the correction increases [V³⁻], since exclusion forces the Fermi level higher for the same n. Coulomb exchange between electrons of like spin is of the same order in n and has the opposite sign; to first order it gives a factor 0.96 at 1×10¹⁸ cm⁻³, which cancels most of the increase.

**9. Where charges cease to be independent**

A charged vacancy attracts a screening cloud that lowers its free energy. In the linear continuum approximation, the potential around a charge q is

φ(r) = q exp(−κr)/(4πεr).

Subtracting the bare potential q/(4πεr) and letting r → 0 leaves the potential of the cloud at the charge, −qκ/(4πε). Building up the charge from zero gives the work

−∫₀^q q′κ/(4πε) dq′ = −q²κ/(8πε).

Define a = e²κ/(8πεkT); in this section a denotes this coupling, not the gallium activity. The vacancy is stabilised by 9a kT and each electron by a kT. The equilibrium condition becomes

g_c + kT ln([V³⁻]/N_s) − 9a kT = 3[kT ln(n/N_c) − a kT],

which gives

[V³⁻] = K n³ exp(6a).

The 6 is 9 − 3: the vacancy gains more from screening than the three separate electrons lose. If donors and electrons both screen, and N_D ≈ n,

κ² = 2e²n/(εkT).

Hence a ∝ √n, d(6a)/d ln n = 3a, and the logarithmic slope becomes 3 + 3a.

With relative permittivity 9.5, a is 0.0395 at n = 1×10¹⁷ cm⁻³. The density is raised by a factor 1.27 and the slope is 3.12. At 1×10¹⁸ cm⁻³ the factor is 2.11 and the slope 3.37. Within this estimate, screening alters the exponent much more than degeneracy does.

The estimate at the higher density is rough. The distance at which the vacancy's bare repulsion of an electron equals kT is 3e²/(4πεkT) = 6a/κ. With 1/κ = 5.42 nm and a = 0.125, this is about 4.1 nm, comparable with the screening length, so linear response is doubtful. The electron thermal wavelength, 4.6 nm, is also comparable, so point-like classical electrons are doubtful too. If the donors cannot move, κ is smaller by √2 and the factor at 1×10¹⁷ cm⁻³ is 1.18 rather than 1.27. If they can move, their attraction to the vacancy exceeds kT inside the same 4.1 nm at any density, and close pairs are not described by linear response. The estimate then applies to vacancies with no donor within about 1 nm; closer pairs must be counted as complexes.

The opening question can now be given a number. From 1×10¹⁷ to 2×10¹⁷ cm⁻³, screening multiplies the ideal factor 8 by exp[6(0.0395)(√2 − 1)] ≈ 1.10, giving about 8.8. With fixed donors the same estimate gives 8.6. For V³⁻ with no donor close by, scaling by 8 is then a fair approximation at fixed T and μ_Ga. From 1×10¹⁷ to 1×10¹⁸ cm⁻³, the ideal factor 1000 becomes 1000(2.11/1.27), or roughly 1700; over that range the equilibrium deserves a new calculation with interactions.

**10. The model beside grown GaN**

The temperature of 1300 K and the electron densities of 10¹⁶ to 10¹⁸ cm⁻³ were chosen as plausible conditions for growing n-type GaN from the vapour. The value g_c = 1.0 eV is an assumption, not a material constant: it changes with the gallium activity. An error of 0.2 eV changes K by a factor 6.0, while leaving the ideal exponent untouched. The vacancy densities above are therefore uncertain at least to that extent, whereas their ratios at fixed conditions are better determined.

A nonparabolic band also changes the prefactor. For the dispersion E(1 + αE) = ħ²k²/2m with α = 0.229 eV⁻¹, integration over the band raises N_c by a factor 1.098. At fixed n and g_c, [V³⁻] is multiplied by 1.098⁻³ ≈ 0.755. Holes are negligible here: with a gap of 2.8 eV and a hole mass of 1.5 free-electron masses, their density at n = 1×10¹⁷ cm⁻³ is 1.2×10¹² cm⁻³.

Real crystals also bind vacancies to donors. If all donors are oxygen atoms on nitrogen sites, each vacancy has four neighbouring places for one. Counting only complexes with one oxygen atom, and assuming a binding energy E_b,

[complex]/[V³⁻] = 4(N_D/N_s) exp(E_b/kT).

With E_b = 1.0 eV the ratio is 0.068 at N_D = 1×10¹⁷ cm⁻³ and 0.68 at 1×10¹⁸ cm⁻³. This E_b is a low assumption: the continuum Coulomb attraction at the bond length of 0.195 nm is 2.3 eV. With E_b = 1.8 eV the ratio is 86 at 1×10¹⁷ cm⁻³. At N_D = 1×10¹⁸ cm⁻³, vacancies and complexes then capture 38% of the donor electrons, and n no longer follows N_D. When N_D ≈ n, these complexes vary as n⁴ in the ideal model. A measurement that counts them together with isolated vacancies does not test the cube law alone.

Growth takes place at a surface, where n can differ from its bulk value. If the bands bend upwards by 0.1 eV, the local electron density falls by exp(−0.1/kT) and the local V³⁻ density by the cube of that, a factor 0.069. Vacancies built in at the surface and buried before they can equilibrate would reflect the surface value. The cube law then needs the local n, and a bulk measurement of n is not enough.

Finally, the temperature in the law is that of the last equilibration. Using the same g_c at 300 K and n = 1×10¹⁷ cm⁻³ gives 62 cm⁻³, against 7.0×10¹¹ cm⁻³ at 1300 K. If vacancies stop moving during cooling, the density found at room temperature is a frozen one, larger than the room-temperature equilibrium by many orders of magnitude. Changing n afterwards, by a gate voltage for example, can change the charge of existing vacancies but does not create new ones while the atoms remain immobile. The n to be cubed is the one present when the vacancy population was set.

Computed values

```
Temperature: 1300 K; kT: 0.1120 eV
Electron, hole masses: 0.2, 1.5 m_e
Band gap at growth: 2.8 eV
Ga-site density N_s: 4.40e+22 cm^-3
Formation free energy g_c: 1.0 eV
2-/3- and 1-/2- levels from E_c: -1.0, -1.5 eV
Conduction density N_c: 2.025e+19 cm^-3
Cube-law constant K: 7.041e-40 cm^6
n=1e+16 cm^-3: E_F-E_c=-0.853 eV, g=3.559 eV
  [V3-]=7.041e+08 cm^-3; total slope=2.647
  [V2-]/[V3-]=0.5378
n=1e+17 cm^-3: E_F-E_c=-0.595 eV, g=2.785 eV
  [V3-]=7.041e+11 cm^-3; total slope=2.949
  [V2-]/[V3-]=0.0538
n=2e+17 cm^-3: E_F-E_c=-0.517 eV, g=2.552 eV
  [V3-]=5.633e+12 cm^-3; total slope=2.974
  [V2-]/[V3-]=0.0269
n=1e+18 cm^-3: E_F-E_c=-0.337 eV, g=2.011 eV
  [V3-]=7.041e+14 cm^-3; total slope=2.995
  [V2-]/[V3-]=0.0054
Counted V3- ratio on doubling donors: 8.002
V3- ratio on halving Ga activity: 2.000
Closed-reservoir exponent: 1.506
Compensation crossover n*: 2.176e+19 cm^-3
Crossover n*/N_c: 1.075
Compensated fraction at N_D=1e18 cm^-3: 2.099e-03
Test g_c=0.6 eV, N_D=1e19 cm^-3: c=0.575, slope=1.395
Test g_c=0.0 eV, N_D=1e19 cm^-3: c=0.917, slope=1.059
Relative permittivity: 9.5
n=1e+17 cm^-3: degeneracy factor=1.0053
  Debye length=17.15 nm; coupling a=0.0395
  screening factor=1.267; slope=3.118
  oxygen complexes / isolated V3-: 0.068
n=1e+18 cm^-3: degeneracy factor=1.0537
  Debye length=5.42 nm; coupling a=0.1248
  screening factor=2.114; slope=3.374
  oxygen complexes / isolated V3-: 0.684
Electron thermal wavelength: 4.62 nm
Nonparabolicity alpha: 0.229 eV^-1
Nonparabolic N_c factor: 1.0981
Resulting V3- factor at fixed n: 0.755
Hole density at n=1e17 cm^-3: 1.176e+12 cm^-3
Complex binding energy: 1.0 eV
Upward surface bending: 0.1 eV
Surface V3- factor: 0.0687
Formation-energy uncertainty: +/-0.2 eV
Corresponding density factor: 5.96
300 K equilibrium V3-, n=1e17 cm^-3: 6.178e+01 cm^-3
```
